**Pair counting and thermalization in ensemble Monte Carlo**

The program tests that electron-electron collisions which update both partners must be initiated at half the one-electron rate \(\Gamma=n\langle u\sigma\rangle\), where \(n\) is the density, \(u\) the relative speed and \(\sigma\) the screened Born cross-section. The anisotropy is \(D=T_z-T_p\), and \(\nu\) is its initial decay rate when it is small. Assertions compare the cross-sections and the angle sampling with angular quadrature, \(\nu\) with a finite difference of the bi-Maxwellian slope, and its weak-screening limit with the Landau rate. Three simulated schemes give slopes of 1.009, 1.971 and 1.001 times the quadrature value, for both partners at half rate, both at full rate, and the initiator alone at full rate. The first two conserve energy and momentum to rounding error, while the third does not. Long runs are asserted to show the faulty scheme following the correct one at doubled time, within a stated tolerance. The program also sizes exchange, higher Born orders, state occupancy, nonparabolicity, the plasmon energy and optical phonon scattering for rough GaAs parameters.

## Numerical verification

```python
"""Pairwise electron-electron scattering in ensemble Monte Carlo.

Result under test: if every electron initiates collisions and BOTH partners
are updated, the initiation rate must be half the one-electron rate
Gamma = n <u sigma(u)>.  With the full rate, relaxation is twice too fast,
although energy and momentum are still conserved.
Symbols: u relative speed, kappa = m u/(2 hbar) relative wave number,
beta inverse screening length, sigma total Born cross-section,
sigma_v = integral of sin^2(theta) d(sigma), D = Tz - Tp the temperature
anisotropy, nu its decay rate for small D.  SI units inside the program.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import roots_genlaguerre, spherical_jn, spherical_yn

kB, hbar, e = sc.k, sc.hbar, sc.e
# rough GaAs parameters
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
gap_eV, phonon_eV = 1.42, 0.036
m = mass_ratio * sc.m_e
eps = eps_static * sc.epsilon_0
n = 1e23
T = 300.0
Tz0, Tp0 = 600.0, 150.0
D0 = Tz0 - Tp0
kT = kB * T
beta0 = np.sqrt(n * e**2 / (eps * kT))
a = m * e**2 / (4 * np.pi * eps * hbar**2)
rng = np.random.default_rng(20231)


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


def sigma_total(kappa, beta=beta0):
    return 4 * np.pi * a**2 / (beta**2 * (beta**2 + 4 * kappa**2))


def sigma_visc(kappa, beta=beta0):
    y = beta**2 / (2 * kappa**2)
    bracket = (1 + y) * np.log1p(2 / y) - 2
    return np.pi * a**2 / kappa**4 * bracket


def cos_theta(r, kappa):
    b2 = beta0**2
    return 1 - 2 * r * b2 / (b2 + 4 * kappa**2 * (1 - r))


# ---- cross-sections and angle sampling against angular quadrature ----
cos_nodes, cos_weights = gauss(-1, 1, 300)
r_nodes, r_weights = gauss(0, 1, 300)


def amplitude(c, kappa):
    return a / (2 * kappa**2 * (1 - c) + beta0**2)


for ratio in (0.5, 2.0, 6.0):
    kap = ratio * beta0
    f2 = amplitude(cos_nodes, kap)**2
    tot = 2 * np.pi * np.sum(cos_weights * f2)
    vis = 2 * np.pi * np.sum(cos_weights * f2 * (1 - cos_nodes**2))
    assert abs(tot / sigma_total(kap) - 1) < 1e-8
    assert abs(vis / sigma_visc(kap) - 1) < 1e-8
    sampled = np.sum(r_weights * (1 - cos_theta(r_nodes, kap)**2))
    assert abs(sampled * tot / vis - 1) < 1e-6

# ---- exact upper bound of u*sigma, used for self-scattering ----
g_max = 2 * np.pi * a**2 * hbar / (m * beta0**3)
u_scan = np.linspace(1e-3, 20, 200001) * hbar * beta0 / m
g_scan = u_scan * sigma_total(m * u_scan / (2 * hbar))
assert abs(g_scan.max() / g_max - 1) < 1e-7
trial_rate = n * g_max


# ---- averages over pairs drawn from a bi-Maxwellian ----
def pair_average(func, Tz, Tp):
    vz, vp = 2 * kB * Tz / m, 2 * kB * Tp / m
    u, wu = gauss(0, 10 * np.sqrt(max(vz, vp)), 160)
    c, wc = gauss(-1, 1, 60)
    u, c = u[:, None], c[None, :]
    expo = -0.5 * u**2 * (c**2 / vz + (1 - c**2) / vp)
    dens = 2 * np.pi * u**2 * np.exp(expo)
    dens = dens / ((2 * np.pi)**1.5 * np.sqrt(vz) * vp)
    return np.sum(wu[:, None] * wc[None, :] * dens * func(u, c))


def decay_slope(D):
    """-dD/dt in K/s for a bi-Maxwellian with mean temperature T."""
    def func(u, c):
        return u**3 * sigma_visc(m * u / (2 * hbar)) * (3 * c**2 - 1)
    avg = pair_average(func, T + 2 * D / 3, T - D / 3)
    return 3 * m * n / (16 * kB) * avg


def linear_rate(beta=beta0):
    x, w = gauss(0, 7.5, 300)
    kap = np.sqrt(m * kT) * x / hbar
    integral = np.sum(w * 2 * x**7 * np.exp(-x**2)
                      * sigma_visc(kap, beta))
    return 0.8 * n * np.sqrt(kT / (np.pi * m)) * integral


def landau_rate(beta):
    log = np.log(2 * np.sqrt(m * kT) / (hbar * beta))
    log -= 0.5 * (1 + np.euler_gamma)
    pref = 1.6 * np.sqrt(np.pi) * n * (e**2 / (4 * np.pi * eps))**2
    return pref * log / (np.sqrt(m) * kT**1.5), log


nu = linear_rate()
small = 1e-3 * T
nu_difference = (decay_slope(small) - decay_slope(-small)) / (2 * small)
assert abs(nu_difference / nu - 1) < 1e-4
weak_beta = 1e-4 * beta0
assert abs(linear_rate(weak_beta) / landau_rate(weak_beta)[0] - 1) < 1e-5
nu_landau, log_landau = landau_rate(beta0)


def gamma_mean(Tz, Tp):
    return n * pair_average(
        lambda u, c: u * sigma_total(m * u / (2 * hbar)), Tz, Tp)


gamma_start = gamma_mean(Tz0, Tp0)
gamma_equil = gamma_mean(T, T)


# ---- ensemble Monte Carlo ----
def sample(count):
    width = np.sqrt(kB * np.array([Tp0, Tp0, Tz0]) / m)
    return rng.normal(size=(count, 3)) * width


def anisotropy(v):
    s = np.mean(v**2, axis=0)
    return m / kB * (s[2] - 0.5 * (s[0] + s[1]))


def scatter(v, i, j, both):
    """Accept or reject each trial pair; all electrons here are distinct."""
    u = v[i] - v[j]
    speed = np.sqrt(np.einsum('ij,ij->i', u, u))
    kap = m * speed / (2 * hbar)
    ok = rng.random(i.size) * g_max < speed * sigma_total(kap)
    i, j, u, speed, kap = i[ok], j[ok], u[ok], speed[ok], kap[ok]
    c = cos_theta(rng.random(i.size), kap)
    s = np.sqrt(np.maximum(0, 1 - c**2))
    # u x (isotropic random vector) has a uniform azimuth about u
    perp = np.cross(u, rng.normal(size=u.shape))
    perp /= np.sqrt(np.einsum('ij,ij->i', perp, perp))[:, None]
    delta = 0.5 * ((c - 1)[:, None] * u + (s * speed)[:, None] * perp)
    jump = np.einsum('ij,ij->i', delta, v[i] + 0.5 * delta)
    v[i] += delta
    if both:
        v[j] -= delta
    return i.size, np.sum(jump**2)


def evolve(v, duration, factor, both):
    """factor multiplies the full one-electron initiation rate."""
    count = len(v)
    left = rng.poisson(factor * trial_rate * duration * count)
    owner = np.zeros(count, dtype=np.int64)
    events, jumps = 0, 0.0
    while left > 0:
        size = min(left, count // 8)
        left -= size
        i = rng.integers(count, size=size)
        j = rng.integers(count - 1, size=size)
        j = j + (j >= i)
        # trials sharing an electron are processed in their drawn order
        while i.size:
            idx = np.arange(i.size)
            flat = np.column_stack((i, j)).ravel()
            owner[flat[::-1]] = np.repeat(idx, 2)[::-1]
            ready = (owner[i] == idx) & (owner[j] == idx)
            done, sq = scatter(v, i[ready], j[ready], both)
            events += done
            jumps += sq
            i, j = i[~ready], j[~ready]
    return events, jumps


# ---- initial slopes of three schemes ----
window, batches, batch_size = 0.08e-12, 8, 100000
schemes = {'both, half rate': (0.5, True, 1.0),
           'both, full rate': (1.0, True, 2.0),
           'one, full rate': (1.0, False, 1.0)}
slopes, energy_err, momentum_err, part_rate = {}, {}, {}, {}
martingale = None
for name, (factor, both, expected) in schemes.items():
    ratios, drifts, kicks, events_all, scaled = [], [], [], 0, []
    for _ in range(batches):
        v = sample(batch_size)
        E_start, P_start, D_start = 0.5 * np.sum(v**2), v.sum(0), anisotropy(v)
        events, jumps = evolve(v, window, factor, both)
        D_end = anisotropy(v)
        reference = decay_slope(0.5 * (D_start + D_end))
        ratios.append((D_start - D_end) / window / reference)
        dE = 0.5 * np.sum(v**2) - E_start
        drifts.append(dE / E_start)
        scaled.append(dE**2 / jumps)
        dP = np.linalg.norm(v.sum(0) - P_start)
        kicks.append(dP / (batch_size * np.sqrt(kT / m)))
        events_all += events
    mean = np.mean(ratios)
    err = np.std(ratios, ddof=1) / np.sqrt(batches)
    slopes[name] = (mean, err)
    energy_err[name] = np.sqrt(np.mean(np.square(drifts)))
    momentum_err[name] = np.sqrt(np.mean(np.square(kicks)))
    touched = 2 if both else 1
    part_rate[name] = touched * events_all / (batches * batch_size * window)
    # 0.02 allows for the shape change of the distribution in the window
    assert err < 0.04 * expected
    assert abs(mean - expected) < 5 * err + 0.02 * expected
    assert abs(part_rate[name] / (expected * gamma_start) - 1) < 0.02
    if both:
        assert energy_err[name] < 1e-11 and momentum_err[name] < 1e-11
    else:
        martingale = np.mean(scaled)
        assert energy_err[name] > 1e-6 and momentum_err[name] > 1e-6
        assert 0.05 < martingale < 4.0

# ---- long relaxation ----
times = np.array([0.25, 0.5, 1.0, 2.0, 4.0, 6.0]) * 1e-12


def relax(factor, stops):
    v = sample(40000)
    start, energy = anisotropy(v), np.sum(v**2)
    values, now = [], 0.0
    for t in stops:
        evolve(v, t - now, factor, True)
        now = t
        values.append(anisotropy(v) / start)
    v2 = np.sum(v**2, axis=1)
    kurt = np.mean(v2**2) / np.mean(v2)**2
    return np.array(values), kurt, abs(np.sum(v2) / energy - 1)


right, kurtosis, long_drift = relax(0.5, times)
wrong, _, _ = relax(1.0, times[:4])
closure = solve_ivp(lambda t, D: [-decay_slope(D[0])], (0, times[-1]),
                    [D0], t_eval=times, rtol=1e-7, atol=1e-5,
                    max_step=0.3e-12).y[0] / D0
T2 = np.array([Tp0, Tp0, Tz0])
kurt_start = 1 + 2 * np.sum(T2**2) / np.sum(T2)**2
assert long_drift < 1e-10
assert np.max(np.abs(right - closure)) < 0.06
assert np.max(np.abs(wrong - right[1:5])) < 0.04
assert np.max(np.abs(wrong - closure[:4])) > 0.1
assert abs(kurtosis - 5 / 3) < 0.06


# ---- neglected: higher Born orders, from partial-wave phase shifts ----
def visc_partial_waves(k_list, g, lmax=52, steps=4000, x_end=18.0):
    """sigma_v*beta^2 for the potential term g exp(-x)/x, x = beta r."""
    l, k = np.arange(lmax + 1), k_list[:, None]
    x0 = 0.02 + 0.3 * l / k
    h = (x_end - x0) / steps

    def start(x):
        return k * x * spherical_jn(l, k * x) * (1 + g * x / (2 * (l + 1)))

    def numerov(x):
        return h**2 / 12 * (l * (l + 1) / x**2 + g * np.exp(-x) / x - k**2)

    prev, cur = start(x0), start(x0 + h)
    Fp, Fc = numerov(x0), numerov(x0 + h)
    for step in range(2, steps + 1):
        x = x0 + step * h
        F = numerov(x)
        new = (2 * cur * (1 + 5 * Fc) - prev * (1 - Fp)) / (1 - F)
        prev, cur, Fp, Fc = cur, new, Fc, F
        if step == steps - 20:
            saved, xs = cur.copy(), x.copy()
    js, je = spherical_jn(l, k * xs), spherical_jn(l, k * x)
    ys, ye = spherical_yn(l, k * xs), spherical_yn(l, k * x)
    tan = (saved * x * je - cur * xs * js) / (saved * x * ye - cur * xs * ys)
    d = np.arctan(tan)
    low = l[:-2]
    weight = (low + 1) * (low + 2) / (2 * low + 3)
    total = np.sum(weight * np.sin(d[:, 2:] - d[:, :-2])**2, axis=1)
    return 4 * np.pi / k_list**2 * total


z_nodes, z_weights = roots_genlaguerre(10, 3)
kap_nodes = np.sqrt(m * kT * z_nodes) / hbar
born_sum = np.sum(z_weights * sigma_visc(kap_nodes)) * beta0**2
g_real = a / beta0
weak = 0.003
weak_sum = np.sum(z_weights * visc_partial_waves(
    kap_nodes / beta0, weak * g_real))
weak_ratio = weak_sum / (weak**2 * born_sum)
assert abs(weak_ratio - 1) < 0.01
full_ratio = np.sum(z_weights * visc_partial_waves(
    kap_nodes / beta0, g_real)) / born_sum

# ---- neglected: exchange, half of the partners having equal spin ----
f = amplitude(cos_nodes[None, :], kap_nodes[:, None])
fx = amplitude(-cos_nodes[None, :], kap_nodes[:, None])
spin_mean = 0.5 * f**2 + 0.5 * 0.5 * (f - fx)**2
sig_ex = 2 * np.pi * np.sum(
    cos_weights * (1 - cos_nodes**2) * spin_mean, axis=1)
exchange_ratio = np.sum(z_weights * sig_ex) * beta0**2 / born_sum

# ---- neglected: occupancy, nonparabolicity, plasmons ----
peak_occ = 0.5 * n * (2 * np.pi * hbar**2 / (m * kT))**1.5
mean_occ = peak_occ * quad(lambda x: x**2 * np.exp(-2 * x**2), 0, 8)[0] \
    / quad(lambda x: x**2 * np.exp(-x**2), 0, 8)[0]
alpha = (1 - mass_ratio)**2 / gap_eV
mass_change = 2 * alpha * 1.5 * kT / e
plasmon_meV = 1e3 * hbar * np.sqrt(n * e**2 / (eps * m)) / e

# ---- neglected: polar optical phonons, unscreened ----
omega = phonon_eV * e / hbar
x_ph = phonon_eV * e / kT
planck = 1 / np.expm1(x_ph)
coupling = (1 / eps_high - 1 / eps_static) / sc.epsilon_0


def phonon_rate(x, sign):
    """x = energy/kT; sign +1 absorption, -1 emission."""
    k = np.sqrt(2 * m * kT * x) / hbar
    kf = np.sqrt(2 * m * kT * max(x + sign * x_ph, 0.0)) / hbar
    number = planck if sign > 0 else planck + 1
    pref = e**2 * omega * coupling * m * number / (4 * np.pi * hbar**2 * k)
    return pref * np.log((k + kf) / abs(k - kf))


def thermal_phonon(sign):
    lo = 0.0 if sign > 0 else x_ph
    return quad(lambda x: 2 / np.sqrt(np.pi) * np.sqrt(x) * np.exp(-x)
                * phonon_rate(x, sign) * 1e-12, lo, lo + 40,
                limit=200)[0]


absorb, emit = thermal_phonon(1), thermal_phonon(-1)
assert abs(absorb / emit - 1) < 1e-5

# ---- output ----
print(f"effective mass / free mass: {mass_ratio}")
print(f"static, high-frequency permittivity: {eps_static}, {eps_high}")
print(f"density: {n * 1e-6:.1e} cm^-3; mean temperature: {T:.0f} K")
print(f"initial Tz, Tp: {Tz0:.0f}, {Tp0:.0f} K")
print(f"Debye screening length: {1e9 / beta0:.2f} nm")
print(f"Born prefactor a: {a * 1e-9:.4f} nm^-1")
print(f"trial rate n*G (full): {trial_rate * 1e-12:.2f} ps^-1")
print(f"mean Gamma, initial state: {gamma_start * 1e-12:.2f} ps^-1")
print(f"mean Gamma, equilibrium: {gamma_equil * 1e-12:.2f} ps^-1")
print(f"linear relaxation rate nu: {nu * 1e-12:.4f} ps^-1")
print(f"relaxation time 1/nu: {1e15 / nu:.0f} fs")
print(f"Gamma/nu in equilibrium: {gamma_equil / nu:.2f}")
print(f"initial slope/D0: {decay_slope(D0) / D0 * 1e-12:.4f} ps^-1")
print(f"Landau logarithm here: {log_landau:.3f}")
print(f"Landau rate here: {nu_landau * 1e-12:.4f} ps^-1")
print(f"slope test: {batches} batches of {batch_size} electrons, "
      f"{window * 1e15:.0f} fs")
for name in schemes:
    print(f"[{name}] slope/theory: {slopes[name][0]:.3f} "
          f"+- {slopes[name][1]:.3f}")
    print(f"[{name}] updates per electron: "
          f"{part_rate[name] * 1e-12:.2f} ps^-1")
    print(f"[{name}] rms relative energy change: {energy_err[name]:.1e}")
    print(f"[{name}] rms momentum change/(N m v_th): "
          f"{momentum_err[name]:.1e}")
print(f"one-update energy variance/sum of squared jumps: {martingale:.2f}")
print("long run, 40000 electrons: D/D0 at half rate, full rate, closure")
for q, t in enumerate(times):
    bad = f"{wrong[q]:.3f}" if q < len(wrong) else "not run"
    print(f"t = {t * 1e12:.2f} ps: {right[q]:.3f}, {bad}, {closure[q]:.3f}")
print(f"<v^4>/<v^2>^2 initial, final, Maxwell: {kurt_start:.3f}, "
      f"{kurtosis:.3f}, {5 / 3:.3f}")
print(f"long-run relative energy change: {long_drift:.1e}")
print(f"phase-shift nu / Born nu: {full_ratio:.3f}")
print(f"same ratio at {weak} of the coupling: {weak_ratio:.4f}")
print(f"nu with exchange / without (Born): {exchange_ratio:.3f}")
print(f"occupancy at band edge, mean: {peak_occ:.3f}, {mean_occ:.3f}")
print(f"nonparabolic mass change at 1.5 kT: {100 * mass_change:.1f} %")
print(f"plasmon energy, kT: {plasmon_meV:.1f}, {1e3 * kT / e:.1f} meV")
print(f"optical phonon energy: {1e3 * phonon_eV:.0f} meV")
print(f"phonon absorption, emission rates: {absorb:.2f}, {emit:.2f} ps^-1")
print("all tests passed")
```

Printed output:

```
effective mass / free mass: 0.067
static, high-frequency permittivity: 12.9, 10.9
density: 1.0e+17 cm^-3; mean temperature: 300 K
initial Tz, Tp: 600, 150 K
Debye screening length: 13.58 nm
Born prefactor a: 0.0981 nm^-1
trial rate n*G (full): 26.17 ps^-1
mean Gamma, initial state: 12.89 ps^-1
mean Gamma, equilibrium: 12.32 ps^-1
linear relaxation rate nu: 1.0933 ps^-1
relaxation time 1/nu: 915 fs
Gamma/nu in equilibrium: 11.27
initial slope/D0: 1.0524 ps^-1
Landau logarithm here: 0.621
Landau rate here: 0.8551 ps^-1
slope test: 8 batches of 100000 electrons, 80 fs
[both, half rate] slope/theory: 1.009 +- 0.008
[both, half rate] updates per electron: 12.86 ps^-1
[both, half rate] rms relative energy change: 6.9e-17
[both, half rate] rms momentum change/(N m v_th): 7.2e-17
[both, full rate] slope/theory: 1.971 +- 0.008
[both, full rate] updates per electron: 25.58 ps^-1
[both, full rate] rms relative energy change: 1.2e-16
[both, full rate] rms momentum change/(N m v_th): 4.2e-17
[one, full rate] slope/theory: 1.001 +- 0.015
[one, full rate] updates per electron: 12.82 ps^-1
[one, full rate] rms relative energy change: 1.3e-03
[one, full rate] rms momentum change/(N m v_th): 2.5e-03
one-update energy variance/sum of squared jumps: 1.62
long run, 40000 electrons: D/D0 at half rate, full rate, closure
t = 0.25 ps: 0.778, 0.597, 0.770
t = 0.50 ps: 0.602, 0.364, 0.593
t = 1.00 ps: 0.367, 0.141, 0.351
t = 2.00 ps: 0.149, 0.038, 0.121
t = 4.00 ps: 0.036, not run, 0.014
t = 6.00 ps: 0.006, not run, 0.002
<v^4>/<v^2>^2 initial, final, Maxwell: 2.000, 1.679, 1.667
long-run relative energy change: 1.1e-16
phase-shift nu / Born nu: 0.878
same ratio at 0.003 of the coupling: 0.9998
nu with exchange / without (Born): 0.772
occupancy at band edge, mean: 0.230, 0.081
nonparabolic mass change at 1.5 kT: 4.8 %
plasmon energy, kT: 12.6, 25.9 meV
optical phonon energy: 36 meV
phonon absorption, emission rates: 2.30, 2.30 ps^-1
all tests passed
```
